# Bond Direction and s-s and p-p Hopping: test program

```python
"""Directional dependence of hopping between two equal atoms.

Result under test, at fixed bond length R and for two-centre matrix elements:
  s-s hopping:  t_ss(n) = V_ss, the same for every bond direction n
  p-p hopping:  t_ij(n) = V_pi*delta_ij + (V_sigma - V_pi)*n_i*n_j
  parallel p:   t(theta) = V_sigma*cos(theta)^2 + V_pi*sin(theta)^2
theta is the angle between the common p axis and the bond.
Rydberg units: h = -Laplacian + v_A + v_B, lengths in bohr, energies in Ry.
Each atom is a Gaussian well v(r) = -depth*exp(-r^2/width^2).
Orbitals: s = (1-b r^2) exp(-a r^2), p_i = x_i exp(-a r^2); b = 0 unless
a radial node is wanted. The integration grid stays fixed as the bond turns.
"""
import numpy as np
from scipy.constants import physical_constants

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
a = 0.1            # orbital exponent, bohr^-2
depth = 2.0        # well depth, Ry
width = 3.0        # well width, bohr
R0 = 6.0           # bond length, bohr
node_b = 0.1       # node parameter of the second s orbital, bohr^-2
third_site = np.array([0.0, 0.0, 4.0])   # bohr, fixed in space

step = 0.5
axis = np.arange(-15.0, 15.0 + step / 2, step)
grid = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1)


def well(center):
    r2 = np.sum((grid - center[:, None]) ** 2, axis=0)
    return -depth * np.exp(-r2 / width**2)


def shell_functions(center, shell, b):
    """Orbitals of one shell and their negative Laplacians on the grid."""
    d = grid - center[:, None]
    u = np.sum(d**2, axis=0)
    e = np.exp(-a * u)
    g = (1 - b * u) * e
    g1 = (-b - a * (1 - b * u)) * e              # dg/du
    g2 = (2 * a * b + a**2 * (1 - b * u)) * e    # d2g/du2
    if shell == "s":
        return g[None, :], -(4 * u * g2 + 6 * g1)[None, :]
    return d * g, -d * (4 * u * g2 + 10 * g1)


def matrices(n, R=R0, shell="s", b=0.0, extra=None):
    """Overlap and Hamiltonian of both atoms in normalized orbitals."""
    n = np.asarray(n, float) / np.linalg.norm(n)
    A, B = -0.5 * R * n, 0.5 * R * n
    fA, kA = shell_functions(A, shell, b)
    fB, kB = shell_functions(B, shell, b)
    f, k = np.vstack([fA, fB]), np.vstack([kA, kB])
    v = well(A) + well(B)
    if extra is not None:
        v = v + well(extra)
    S = f @ f.T * step**3
    H = f @ (k + v * f).T * step**3
    norm = np.sqrt(np.diag(S))
    scale = np.outer(norm, norm)
    return S / scale, H / scale


def hopping_block(n, R=R0, shell="s"):
    """A-B block after symmetric orthogonalization of the whole shell."""
    S, H = matrices(n, R, shell)
    val, vec = np.linalg.eigh(S)
    X = (vec / np.sqrt(val)) @ vec.T
    m = len(S) // 2
    return (X @ H @ X)[:m, m:]


def pair_hopping(S, H, i, j):
    """Two-orbital formula for a bond-adapted pair with equal sites."""
    return (H[i, j] - H[i, i] * S[i, j]) / (1 - S[i, j] ** 2)


def direction(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


# Axial reference values, bond along z
Ss, Hs = matrices([0, 0, 1], shell="s")
Sp, Hp = matrices([0, 0, 1], shell="p")
V_ss = pair_hopping(Ss, Hs, 0, 1)
V_pi = pair_hopping(Sp, Hp, 0, 3)
V_sigma = pair_hopping(Sp, Hp, 2, 5)

# Closed Gaussian integrals check the grid and the operator
s0 = np.exp(-a * R0**2 / 2)
assert abs(Ss[0, 1] - s0) < 1e-8
assert abs(Sp[0, 3] - s0) < 1e-8
assert abs(Sp[2, 5] - (1 - a * R0**2) * s0) < 1e-8
c = 1 / width**2
well_factor = (2*a / (2*a + c))**1.5 * np.exp(-2*a*c / (2*a + c) * R0**2 / 4)
H_closed = s0 * (3 * a - a**2 * R0**2 - 2 * depth * well_factor)
assert abs(Hs[0, 1] - H_closed) < 1e-8
assert V_ss < 0 and V_sigma > 0 and V_pi < 0

# Tilted bonds: full-shell numerical result against the directional law
phi = 0.7
table = []
worst_s = worst_p = worst_eigen = 0.0
reference_eigen = np.sort([V_pi, V_pi, V_sigma])
for degrees in (0, 15, 30, 45, 60, 75, 90):
    theta = np.radians(degrees)
    n = direction(theta, phi)
    ts = hopping_block(n, shell="s")[0, 0]
    tp = hopping_block(n, shell="p")
    law = V_pi * np.eye(3) + (V_sigma - V_pi) * np.outer(n, n)
    worst_s = max(worst_s, abs(ts - V_ss))
    worst_p = max(worst_p, np.max(np.abs(tp - law)))
    eigen = np.linalg.eigvalsh((tp + tp.T) / 2)
    worst_eigen = max(worst_eigen, np.max(np.abs(eigen - reference_eigen)))
    table.append((degrees, ts, tp[2, 2]))
assert worst_s < 1e-7 and worst_p < 1e-7 and worst_eigen < 1e-7

# Perpendicular p orbitals couple when the bond is oblique
t_xz = hopping_block(direction(np.pi / 4, 0.0), shell="p")[0, 2]
assert abs(t_xz - (V_sigma - V_pi) / 2) < 1e-7

# Angle of vanishing parallel-p hopping
theta_zero = np.arctan(np.sqrt(-V_sigma / V_pi))
t_at_zero = hopping_block(direction(theta_zero, phi), shell="p")[2, 2]
assert abs(t_at_zero) < 1e-7

# Isotropic average: three Gauss nodes in cos(theta) suffice for degree four
nodes, weights = np.polynomial.legendre.leggauss(3)
samples = np.array([hopping_block(direction(np.arccos(x), phi),
                                  shell="p")[2, 2] for x in nodes])
mean_p = np.sum(weights * samples) / 2
spread_p = np.sqrt(np.sum(weights * (samples - mean_p) ** 2) / 2)
assert abs(mean_p - (V_sigma + 2 * V_pi) / 3) < 1e-7
assert abs(spread_p - 2 * abs(V_sigma - V_pi) / (3 * np.sqrt(5))) < 1e-7

# Bond length still matters for s-s hopping
lengths = (5.5, 6.5)
t_lengths = [hopping_block([0, 0, 1], R=R, shell="s")[0, 0] for R in lengths]
assert abs(t_lengths[0] - t_lengths[1]) > 1e-3

# s orbital with a node: two-centre element is isotropic, three-centre is not
n1, n2 = [1, 0, 0], [1, 0, 1]
two = [matrices(n, b=node_b)[1][0, 1] for n in (n1, n2)]
three = [matrices(n, b=node_b, extra=third_site)[1][0, 1] for n in (n1, n2)]
assert abs(two[0] - two[1]) < 1e-7
assert abs(three[0] - three[1]) > 1e-3

print(f"orbital exponent a = {a:.2f} bohr^-2")
print(f"well depth = {depth:.1f} Ry, well width = {width:.1f} bohr")
print(f"bond length R = {R0:.1f} bohr")
print(f"overlap s-s = {Ss[0, 1]:.5f} (dimensionless)")
print(f"overlap p-p sigma = {Sp[2, 5]:.5f} (dimensionless)")
print(f"overlap p-p pi = {Sp[0, 3]:.5f} (dimensionless)")
print(f"on-site energy s = {Hs[0, 0]:.5f} Ry")
print(f"on-site energy p along bond = {Hp[2, 2]:.5f} Ry")
print(f"on-site energy p across bond = {Hp[0, 0]:.5f} Ry")
print(f"bare element H_AB s-s = {Hs[0, 1]:.5f} Ry")
print(f"bare element H_AB p-p sigma = {Hp[2, 5]:.5f} Ry")
print(f"bare element H_AB p-p pi = {Hp[0, 3]:.5f} Ry")
print(f"hopping V_ss = {V_ss:.5f} Ry = {V_ss * RY_EV:.3f} eV")
print(f"hopping V_pp_sigma = {V_sigma:.5f} Ry = {V_sigma * RY_EV:.3f} eV")
print(f"hopping V_pp_pi = {V_pi:.5f} Ry = {V_pi * RY_EV:.3f} eV")
print("bond angle to z (deg), t_ss (Ry), t between p_z orbitals (Ry):")
for degrees, ts, tz in table:
    print(f"  {degrees:2d}  {ts:.5f}  {tz:.5f}")
print(f"largest deviation from s-s law = {worst_s:.1e} Ry")
print(f"largest deviation from p-p law = {worst_p:.1e} Ry")
print(f"p_x to p_z hopping, bond at 45 deg in xz plane = {t_xz:.5f} Ry")
print(f"angle of zero parallel-p hopping = {np.degrees(theta_zero):.2f} deg")
print(f"isotropic mean of parallel-p hopping = {mean_p:.5f} Ry")
print(f"isotropic standard deviation, parallel p = {spread_p:.5f} Ry")
for R, t in zip(lengths, t_lengths):
    print(f"t_ss at bond length {R:.1f} bohr = {t:.5f} Ry")
print(f"node parameter b = {node_b:.2f} bohr^-2")
print(f"node radius = {1 / np.sqrt(node_b):.3f} bohr")
print(f"third well on z axis at z = {third_site[2]:.1f} bohr from midpoint")
print("bare s-s element with node, bond along x / at 45 deg in xz plane:")
print(f"  two wells:   {two[0]:.5f} / {two[1]:.5f} Ry")
print(f"  three wells: {three[0]:.5f} / {three[1]:.5f} Ry")
print("success")
```

Running it gives:

```
orbital exponent a = 0.10 bohr^-2
well depth = 2.0 Ry, well width = 3.0 bohr
bond length R = 6.0 bohr
overlap s-s = 0.16530 (dimensionless)
overlap p-p sigma = -0.42978 (dimensionless)
overlap p-p pi = 0.16530 (dimensionless)
on-site energy s = -0.80965 Ry
on-site energy p along bond = -0.35805 Ry
on-site energy p across bond = -0.21335 Ry
bare element H_AB s-s = -0.18911 Ry
bare element H_AB p-p sigma = 0.26842 Ry
bare element H_AB p-p pi = -0.09205 Ry
hopping V_ss = -0.05683 Ry = -0.773 eV
hopping V_pp_sigma = 0.14049 Ry = 1.911 eV
hopping V_pp_pi = -0.05838 Ry = -0.794 eV
bond angle to z (deg), t_ss (Ry), t between p_z orbitals (Ry):
   0  -0.05683  0.14049
  15  -0.05683  0.12717
  30  -0.05683  0.09077
  45  -0.05683  0.04105
  60  -0.05683  -0.00866
  75  -0.05683  -0.04506
  90  -0.05683  -0.05838
largest deviation from s-s law = 3.0e-15 Ry
largest deviation from p-p law = 4.4e-13 Ry
p_x to p_z hopping, bond at 45 deg in xz plane = 0.09944 Ry
angle of zero parallel-p hopping = 57.19 deg
isotropic mean of parallel-p hopping = 0.00791 Ry
isotropic standard deviation, parallel p = 0.05929 Ry
t_ss at bond length 5.5 bohr = -0.08201 Ry
t_ss at bond length 6.5 bohr = -0.03814 Ry
node parameter b = 0.10 bohr^-2
node radius = 3.162 bohr
third well on z axis at z = 4.0 bohr from midpoint
bare s-s element with node, bond along x / at 45 deg in xz plane:
  two wells:   0.16951 / 0.16951 Ry
  three wells: 0.16314 / 0.20877 Ry
success
```
